\section*{When a straight flat-band plot gives the wrong gate work function}

\section{The form of the hidden term}

A sheet charge $Q$ (charge per area) behind a dielectric of permittivity $\varepsilon_{\rm ox}$ and thickness $t$ can produce a voltage only in the combination $Qt/\varepsilon_{\rm ox}$, up to a pure number. A charge that does not depend on $t$ therefore gives a voltage proportional to $t$, and this voltage vanishes when a plot is extrapolated to $t=0$. Suppose instead that some process fixes a voltage $U$ across the dielectric and lets the charge adjust. The only charge per area that can be formed from $U$, $\varepsilon_{\rm ox}$ and $t$ is then
\begin{equation}
Q\propto \frac{\varepsilon_{\rm ox}U}{t}.
\end{equation}
Its contribution $Qt/\varepsilon_{\rm ox}\propto U$ does not depend on thickness. It leaves the plot straight and survives the extrapolation, where it is read as part of the work function. Dimensions do not supply the numerical factor or the sign; Gauss's law does.

\section{Flat-band voltage from Gauss's law}

Take a metal gate, a high-k layer of thickness $t_{\rm hk}$, an SiO$_2$ layer of thickness $t_{\rm il}$, and p-type silicon. The equivalent oxide thickness is
\begin{equation}
t=t_{\rm il}+\frac{\varepsilon_{\rm ox}}{\varepsilon_{\rm hk}}\,t_{\rm hk}.
\end{equation}
The only charge in the dielectric is a sheet $Q$ at the Si/SiO$_2$ interface, counted positive for positive charge. Let $q>0$ be the elementary charge. The energy $\Phi_m$ is the work function with which the gate acts on the dielectric, including any dipole at the metal surface. The energy $\Phi_s$ is the depth of the Fermi level below the local vacuum level in bulk silicon. No other interface dipole is present.

Let $\varphi$ be the electrostatic potential, zero in the silicon bulk. The local vacuum energy is $-q\varphi$, so the Fermi levels lie at $-q\varphi_g-\Phi_m$ in the gate and at $-\Phi_s$ in the silicon. A gate voltage $V_G$ separates them by $-qV_G$:
\begin{equation}
-q\varphi_g-\Phi_m+\Phi_s=-qV_G
\quad\Rightarrow\quad
\varphi_g=V_G-\frac{\Phi_m-\Phi_s}{q}.
\label{gate}
\end{equation}

Let $x$ run from gate to silicon, and let $F$ be the field along $x$ in the SiO$_2$. At flat band the silicon has no field and its surface potential is zero. Gauss's law across the charged interface reads $0-\varepsilon_{\rm ox}F=Q$. The displacement is the same in both dielectric layers, because no charge lies between them, so
\begin{equation}
\varphi_g=\int F(x)\,dx
=-Q\left(\frac{t_{\rm il}}{\varepsilon_{\rm ox}}+\frac{t_{\rm hk}}{\varepsilon_{\rm hk}}\right)
=-\frac{Qt}{\varepsilon_{\rm ox}},
\end{equation}
where $F(x)$ denotes the local field in each layer. With \eqref{gate},
\begin{equation}
V_{FB}=\frac{\Phi_m-\Phi_s}{q}-\frac{Q(t)\,t}{\varepsilon_{\rm ox}}.
\label{vfb}
\end{equation}
The usual extraction fits a line to $V_{FB}(t)$, adds $\Phi_s/q$ to the intercept and calls the result the work function. Equation \eqref{vfb} justifies this if $Q$ is the same in every sample.

\section{A counter-example with a mechanism}

Let the stack pass through a hot step in which gate and silicon share one Fermi level. Defects at the Si/SiO$_2$ interface exchange electrons with the silicon. They have a constant density $D$ per area and energy, and are neutral when the Fermi level at the interface lies at depth $\Phi_0$ below the local vacuum level. On cooling, their charge is frozen and no longer follows the gate voltage. This freezing is an assumption of the model.

\subsection{Charge balance in the hot step}

Let $\Phi_h$ be the bulk Fermi depth in silicon at the hot temperature, and $\psi$ the potential at the interface. A positive $\psi$ lowers the vacuum energy there, so the Fermi depth at the interface is $\Phi_F=\Phi_h-q\psi$. A deeper Fermi level means fewer electrons on the defects, hence
\begin{equation}
Q=qD(\Phi_F-\Phi_0).
\label{defect}
\end{equation}
Equation \eqref{gate} with $V_G=0$ and $\Phi_s$ replaced by $\Phi_h$ gives the potential drop over the dielectric,
\begin{equation}
\varphi_g-\psi=-\frac{\Phi_m-\Phi_h}{q}-\frac{\Phi_h-\Phi_F}{q}
=-\frac{\Phi_m-\Phi_F}{q}.
\end{equation}
With $C=\varepsilon_{\rm ox}/t$, the displacement in the dielectric is $C(\varphi_g-\psi)$. Apply Gauss's law to a box from the dielectric to the field-free silicon bulk. It encloses $Q$ and the silicon space charge $Q_{\rm Si}$:
\begin{equation}
\frac{C(\Phi_m-\Phi_F)}{q}=Q+Q_{\rm Si}(\Phi_F).
\label{neutral}
\end{equation}

The silicon charge follows from Poisson's equation. With Boltzmann statistics and bulk densities $p_0$ and $n_0$, the acceptor density is $p_0-n_0$ and
\begin{equation}
\varepsilon_{\rm Si}\varphi''=-q\left[p_0e^{-q\varphi/kT}-n_0e^{q\varphi/kT}-(p_0-n_0)\right].
\end{equation}
Multiply by $\varphi'$ and integrate from the bulk, where $\varphi=\varphi'=0$, to the surface. With $u=q\psi/kT$ and surface field $F_s$,
\begin{equation}
\tfrac12\varepsilon_{\rm Si}F_s^2
=kT\left[p_0(e^{-u}+u-1)+n_0(e^{u}-u-1)\right].
\end{equation}
Gauss's law gives $Q_{\rm Si}=-\varepsilon_{\rm Si}F_s$. A positive $\psi$ falls towards the bulk, so $F_s>0$ and the silicon charge is negative:
\begin{equation}
Q_{\rm Si}=-{\rm sgn}(\psi)\sqrt{2\varepsilon_{\rm Si}kT\left[p_0(e^{-u}+u-1)+n_0(e^{u}-u-1)\right]}.
\end{equation}
The bracket grows as $u$ moves away from zero on either side, so $Q_{\rm Si}$ increases with $\Phi_F$.

\subsection{The pinned limit}

Define $f(\Phi)=C(\Phi_m-\Phi)/q-Q_{\rm Si}(\Phi)$. It decreases with $\Phi$, while the defect charge \eqref{defect} increases from zero at $\Phi_0$. Their crossing solves \eqref{neutral}, so $Q$ lies between $0$ and $f(\Phi_0)$. At fixed $t$ this bound does not depend on $D$. Therefore $\Phi_F-\Phi_0=Q/(qD)\to0$ as $D\to\infty$, and
\begin{equation}
Q=\frac{A}{t}+Q_0,\qquad
A=\frac{\varepsilon_{\rm ox}(\Phi_m-\Phi_0)}{q},\qquad
Q_0=-Q_{\rm Si}(\Phi_0).
\label{pinned}
\end{equation}
The defects hold the drop over the dielectric at $(\Phi_m-\Phi_0)/q$, which is the fixed voltage $U$ of the dimensional argument. Inserting \eqref{pinned} into \eqref{vfb},
\begin{align}
V_{FB}&=\frac{\Phi_m-\Phi_s}{q}-\frac{\Phi_m-\Phi_0}{q}+\frac{Q_{\rm Si}(\Phi_0)\,t}{\varepsilon_{\rm ox}}\nonumber\\
&=\frac{\Phi_0-\Phi_s}{q}+\frac{Q_{\rm Si}(\Phi_0)\,t}{\varepsilon_{\rm ox}}.
\label{pinnedv}
\end{align}
The gate work function has cancelled. The plot is straight, and its intercept reports the level of defects at the opposite side of the dielectric.

\subsection{Numbers}

Take a molybdenum gate with the rough value $\Phi_m=4.90$ eV, 2 nm of HfO$_2$ with relative permittivity 20, and 1 to 6 nm of SiO$_2$ with relative permittivity 3.9. The HfO$_2$ thickness is held fixed and contributes $2\times3.9/20=0.39$ nm to $t$. The silicon has $10^{17}$ acceptors per cm$^3$. Set $\Phi_0=4.60$ eV, with the hot step at 1000 K and the measurement at 300 K. The Fermi depths are $\Phi_h=4.498$ eV and $\Phi_s=5.030$ eV. The correct intercept is thus $4.900-5.030=-0.130$ V.

In the hot step $\psi=4.498-4.600=-0.102$ V. Holes gather at the surface, and $Q_{\rm Si}/q=1.359\times10^{12}$ cm$^{-2}$. The other coefficient is $A/q=6.466\times10^{12}$ cm$^{-2}$\,nm. For the thinnest sample,
\begin{equation}
\frac{Q}{q}=\left(\frac{6.466}{1.39}-1.359\right)\times10^{12}\ {\rm cm^{-2}}
=3.29\times10^{12}\ {\rm cm^{-2}}.
\end{equation}
The nonlinear Poisson equation was also solved numerically over the whole stack, first for the hot-step charge and then for the gate voltage at which the silicon surface potential vanishes. Here $D=10^{18}$ cm$^{-2}$\,eV$^{-1}$ stood for the pinned limit. The results are:

\begin{center}
\begin{tabular}{ccc}
$t$ (nm) & $Q/q$ ($10^{12}$ cm$^{-2}$) & $V_{FB}$ (V)\\
1.39 & $+3.293$ & $-0.3422$\\
2.39 & $+1.347$ & $-0.2791$\\
3.39 & $+0.549$ & $-0.2161$\\
4.39 & $+0.114$ & $-0.1530$\\
5.39 & $-0.159$ & $-0.0900$\\
6.39 & $-0.347$ & $-0.0269$
\end{tabular}
\end{center}

These voltages differ from \eqref{pinnedv} by at most 0.03 mV, and from their own best line by less than 0.001 mV. The line has slope 63.0 mV/nm and intercept $-0.430$ V, so the extracted work function is $-0.430+5.030=4.60$ eV. It is 0.30 eV below the true 4.90 eV, and nothing in the quality of the fit shows it.

The slope misleads as well. Read in the usual way, it gives a fixed charge of $-1.36\times10^{12}$ cm$^{-2}$. This is $Q_0/q$, but it is not the charge of any sample in the table. The four thinnest samples even carry positive charge; the sign changes at $t=6.466/1.359=4.76$ nm.

The values of $\Phi_h$, $Q_{\rm Si}$ and the slope belong to this model of silicon, not to real silicon at these digits. They assume that the electron affinity stays at 4.05 eV while the gap shrinks with temperature. If half of the shrinkage between 300 K and 1000 K is assigned to the conduction band instead, $\Phi_h=4.62$ eV and the slope becomes $-11$ mV/nm. They also treat the carriers classically; a rough correction for their exclusion from the oxide wall lowers $Q_{\rm Si}$ by 10 to 20\%. Neither change moves the extracted 4.60 eV, because by \eqref{pinnedv} the pinned intercept does not depend on $Q_{\rm Si}$.

\section{The general statement and its proof}

\textbf{Statement.} Let \eqref{vfb} hold, with the same $\Phi_m$ and $\Phi_s$ in all samples, for at least three different thicknesses. The points $(t,V_{FB})$ lie on a straight line if and only if constants $Q_0$ and $A$ exist such that
\begin{equation}
Q(t)=Q_0+\frac{A}{t}
\label{general}
\end{equation}
at those thicknesses. The extracted work function is then
\begin{equation}
\Phi_{\rm ext}=\Phi_m-\frac{qA}{\varepsilon_{\rm ox}},
\label{ext}
\end{equation}
which is correct if and only if $A=0$.

\textbf{Proof.} If \eqref{general} holds, then $Q(t)\,t=Q_0t+A$, and \eqref{vfb} becomes
\begin{equation}
V_{FB}=\left(\frac{\Phi_m-\Phi_s}{q}-\frac{A}{\varepsilon_{\rm ox}}\right)-\frac{Q_0}{\varepsilon_{\rm ox}}\,t,
\end{equation}
a straight line whose intercept gives \eqref{ext}. Conversely, let $V_{FB}=a+bt$. Solving \eqref{vfb} for the charge,
\begin{equation}
Q=\frac{\varepsilon_{\rm ox}}{t}\left(\frac{\Phi_m-\Phi_s}{q}-a-bt\right)
=-\varepsilon_{\rm ox}b+\frac{\varepsilon_{\rm ox}}{t}\left(\frac{\Phi_m-\Phi_s}{q}-a\right),
\end{equation}
which is \eqref{general} with $Q_0=-\varepsilon_{\rm ox}b$ and $A$ equal to the factor multiplying $1/t$. This completes the proof.

The ambiguity can be stated without reference to a mechanism. For any voltage $\delta$, the replacement
\begin{equation}
\Phi_m\to\Phi_m+q\delta,\qquad A\to A+\varepsilon_{\rm ox}\delta
\end{equation}
leaves every flat-band voltage unchanged. More thicknesses or less noise sharpen the combination \eqref{ext}, but they cannot separate its two parts. If one chooses to define the effective work function as the intercept, the number is right by definition; it is then a property of the whole stack and its history, not of the gate.

A straight plot does exclude other thickness laws, within its noise. Keep the charge of the thinnest sample and let it vary as $t^{-1/2}$ or $t^{-2}$ over the same six thicknesses. The largest deviations from the best line are then 13 mV and 38 mV. Linearity is thus evidence about the shape of $Q(t)$, but it cannot reveal a term $A/t$, which shifts the intercept and leaves the plot straight.

\section{Finite defect density}

For finite $D$, divide \eqref{neutral} by $C$ to get $Q/C=(\Phi_m-\Phi_F)/q-Q_{\rm Si}(\Phi_F)/C$, and insert this in \eqref{vfb}:
\begin{equation}
V_{FB}=\frac{\Phi_F-\Phi_s}{q}+\frac{Q_{\rm Si}(\Phi_F)\,t}{\varepsilon_{\rm ox}}.
\end{equation}
This has the form of \eqref{pinnedv}, but $\Phi_F$ now depends on $t$ and the plot is curved. The curvature has a simple form when $Q_{\rm Si}$ is neglected. Then \eqref{defect} and \eqref{neutral} give $C(\Phi_m-\Phi_F)=q^2D(\Phi_F-\Phi_0)$. Writing $\Phi_m-\Phi_F=(\Phi_m-\Phi_0)-(\Phi_F-\Phi_0)$ and solving,
\begin{equation}
\Phi_F-\Phi_0=(\Phi_m-\Phi_0)\frac{C}{C+q^2D}
=(\Phi_m-\Phi_0)\frac{\lambda}{t+\lambda},
\qquad \lambda=\frac{\varepsilon_{\rm ox}}{q^2D}.
\label{lambda}
\end{equation}
In this approximation the plot reports $\Phi_0$ for $t\gg\lambda$ and $\Phi_m$ for $t\ll\lambda$. The first limit holds only as far as $Q_{\rm Si}$ can be neglected. The true work function is thus present in the curve, but at thicknesses below $\lambda$. From the value of $A$, $\varepsilon_{\rm ox}/q^2=6.466\times10^{12}/0.30=2.16\times10^{13}$ cm$^{-2}$\,nm\,eV$^{-1}$, so $D=10^{14}$ cm$^{-2}$\,eV$^{-1}$ gives $\lambda=0.22$ nm. This is less than the 0.39 nm contributed by the HfO$_2$ alone. A line fitted above 1 nm is carried straight across the region where the curve turns back.

The return survives when $Q_{\rm Si}$ is kept. For small enough $t$, $f(\Phi_0)>0$, while $f(\Phi_m)=-Q_{\rm Si}(\Phi_m)<0$ because $\Phi_m>\Phi_h$. Hence $\Phi_0<\Phi_F<\Phi_m$, the charge stays below $qD(\Phi_m-\Phi_0)$, and $Qt/\varepsilon_{\rm ox}\to0$. At $t=0.012$ nm, which is a mathematical limit and not a layer, the numerical solution with $D=10^{14}$ cm$^{-2}$\,eV$^{-1}$ gives $qV_{FB}+\Phi_s=4.88$ eV. Equation \eqref{lambda} gives the same to this accuracy.

Over the six thicknesses of the example, with all else unchanged, line fits give:

\begin{center}
\begin{tabular}{cccc}
$D$ (cm$^{-2}$\,eV$^{-1}$) & $\Phi_{\rm ext}$ (eV) & largest residual (mV) & $1-R^2$\\
$10^{13}$ & 4.82 & 7.5 & $2.5\times10^{-2}$\\
$10^{14}$ & 4.66 & 5.6 & $1.6\times10^{-3}$\\
$10^{15}$ & 4.61 & 0.8 & $2.3\times10^{-5}$
\end{tabular}
\end{center}

At $D=10^{14}$ cm$^{-2}$\,eV$^{-1}$ the fit has $R^2=0.998$ and an error of $-0.24$ eV. Among these three rows the straightest plot has the largest error, because stronger pinning brings the charge closer to the form \eqref{general}. This is not a general trend. The residual is 9 mV at $3\times10^{13}$ and falls again for weak pinning, to 0.15 mV at $10^{11}$, where the error is only $-0.001$ eV. A small residual occurs at both ends and does not tell them apart.

\section{What can separate the two cases}

The missing information is how $Q$ varies between samples. If all six samples carry the same frozen charge, that of the thinnest one, the fit returns 4.90 eV. The slope is then steep, but the intercept is right. A series is therefore trustworthy in this respect when the charge itself is known to be the same in every sample. Identical processing is not enough: the hot step above is the same for all samples.

Changing the metal helps, but only in one direction. With a gate of 4.40 eV the hot-step series in the pinned limit again gives 4.60 eV, whereas the series with common charge gives 4.40 eV. An intercept that ignores the metal, or follows it only in part as happens at finite $D$, is thus a warning. It does not locate the cause, since a metal whose Fermi level is truly pinned at the dielectric would also give a fixed $\Phi_m$.

A thickness-independent dipole step outside the SiO$_2$ can also reproduce the line \eqref{pinnedv}. The internal field tells it apart. With the $A/t$ charge, the SiO$_2$ field at flat band in the thinnest sample is $F=-Q/\varepsilon_{\rm ox}=-1.53$ MV/cm. With the dipole and $Q_0$ alone it is $-Q_0/\varepsilon_{\rm ox}=+0.63$ MV/cm, which is the slope of the plot in other units. A method sensitive to this field can therefore decide where $V_{FB}$ cannot.

\section{Comparison with real gate stacks}

The layer thicknesses, permittivities and doping are ordinary for test structures, and the work function of molybdenum depends on crystal face and preparation. The defect density is the part far from typical: good Si/SiO$_2$ interfaces have roughly $10^{10}$ to $10^{11}$ cm$^{-2}$\,eV$^{-1}$, far below what pinning needs. The pinned limit is an idealization, not a real interface: a constant density of $10^{15}$ cm$^{-2}$\,eV$^{-1}$ across the silicon gap would already mean more than one defect per surface atom. At $10^{13}$ the error has fallen to $-0.08$ eV, at $10^{12}$ to $-0.011$ eV, and at $10^{11}$ it is only $-0.001$ eV. The density that matters is the one active during the hot step, which may exceed the value of a passivated interface at room temperature. The example therefore shows what a straight plot cannot exclude; it does not explain large errors in stacks with good interfaces. The shared Fermi level is the second demand. A gate that is isolated and neutral during the hot step has no displacement beneath it, so $Q=-Q_{\rm Si}$ for every thickness, $A=0$, and the intercept is right. The third demand is freezing, which ordinary interface traps do not meet: most of them still exchange electrons with the silicon at room temperature. If the same fraction $\eta$ of the charge survives in every sample and the rest is lost, $A$ becomes $\eta A$ and the line stays straight; in the pinned limit $\eta=1/2$ gives 4.75 eV. Defects that stay active are a different case: if half of a density of $10^{15}$ cm$^{-2}$\,eV$^{-1}$ did so, their charge at flat band would require about 100 MV/cm in the SiO$_2$, and flat band could not be reached.

Other effects are smaller here. A charge of $10^{12}$ cm$^{-2}$ that appears at the HfO$_2$/SiO$_2$ interface after the hot step shifts $V_{FB}$ by $-18$ mV. With the HfO$_2$ thickness fixed, this shift is the same in all samples and is a second error that the plot cannot show; it grows in proportion to that charge. If the charge is already present in the hot step, the defects in the pinned limit compensate it, because they fix the total drop over the dielectric, and $V_{FB}$ does not move. Traps left active at $10^{11}$ cm$^{-2}$\,eV$^{-1}$ would move the thickest sample by about 13 mV. Measuring at 358 K instead of 300 K moves all points by 52 mV through $\Phi_s$ (44 mV if the gap shrinkage is shared equally by both band edges), which matters if the 300 K value is used in the extraction. For molybdenum in the pinned limit, the largest SiO$_2$ fields are 1.5 MV/cm at flat band and 2.2 MV/cm in the hot step. Both are well below 10 MV/cm, the rough breakdown scale at room temperature; breakdown and leakage at 1000 K are not examined here. A rough tunnelling estimate for the thinnest stack gives a conductance of $10^{-3}$ of the capacitive one at 100 kHz; changing both tunnelling masses by $\pm0.05$ moves this ratio between $6\times10^{-5}$ and $2\times10^{-2}$. The surface hole density in the hot step is 2\% of the valence-band density of states in the pinned limit and up to 7\% for weak pinning. Fermi--Dirac statistics changes the extracted work functions by less than 0.001 eV, so Boltzmann statistics is adequate for them. The silicon electron affinity, band gap and densities of states behind the Fermi depths, and the barriers and masses of the tunnelling estimate, are given in the program.

\section*{Computed values}
\begin{verbatim}
Gate work function (Mo, rough): 4.90 eV
Assumed defect neutral level depth: 4.60 eV
HfO2: 2.0 nm, relative permittivity 20 (rough)
SiO2 and Si relative permittivity: 3.9, 11.7
Acceptor density: 1.0e+17 cm^-3
Hot step and measurement: 1000 K, 300 K
Si Fermi depth, measurement: 5.0298 eV
Si Fermi depth, hot step: 4.4977 eV
True Phi_m - Phi_s: -0.1298 eV
Hot-step silicon charge Q_Si/q: 1.359e+12 cm^-2
Coefficient A/q: 6.466e+12 cm^-2 nm
Pinned series: SiO2 nm | EOT nm | Q/q cm^-2 | V_FB V
  1.0 | 1.39 | +3.293e+12 | -0.3422
  2.0 | 2.39 | +1.347e+12 | -0.2791
  3.0 | 3.39 | +5.485e+11 | -0.2161
  4.0 | 4.39 | +1.141e+11 | -0.1530
  5.0 | 5.39 | -1.592e+11 | -0.0900
  6.0 | 6.39 | -3.469e+11 | -0.0269
Largest solver-formula gap, charge: 2.0e+08 cm^-2
Largest solver-formula gap, V_FB: 0.0277 mV
Pinned line slope: 63.04 mV/nm
Charge read from slope: -1.359e+12 cm^-2
Pinned line intercept: -0.4298 V
Extracted work function: 4.6000 eV
Error of extraction: -0.3000 eV
Largest residual: 0.00084 mV; 1-R^2: 2.3e-11
Mesh halving, work function shift: -0.00000 meV
Mesh halving, slope shift: -0.00346 mV/nm
Other metal 4.40 eV, hot series: 4.6000 eV
Mo, common frozen charge: 4.9000 eV
Other metal, common charge: 4.4000 eV
Half the charge relaxed: 4.7500 eV
Charge ~ EOT^-0.5: largest residual 13.2 mV
Charge ~ EOT^-2.0: largest residual 38.3 mV
Finite D cm^-2 eV^-1 | extracted eV | residual mV | 1-R^2
  1e+13 | 4.8182 | 7.50 | 2.5e-02
  1e+14 | 4.6626 | 5.58 | 1.6e-03
  1e+15 | 4.6077 | 0.80 | 2.3e-05
D=1e14, EOT 0.0120 nm: V_FB+Phi_s = 4.8845 eV
Largest SiO2 field at flat band: 1.53 MV/cm
Largest SiO2 field in hot step: 2.16 MV/cm
Hot-step surface holes / valence DOS: 0.0215
V_FB shift from 300 K to 358 K: 51.7 mV
Shift by 1e12 cm^-2 at HfO2/SiO2: -18.1 mV
Shift by 1e11 cm^-2 eV^-1 active traps: 12.7 mV (thickest, magnitude)
Tunnel conductance / (omega C), 100 kHz: 9.4e-04
\end{verbatim}
